# Why a Hard Sphere Scatters Twice Its Area at Short Wavelength: a numerical check

```python
"""
Result under test: a hard sphere of radius R scatters a wave of wave number k
with total cross section sigma -> 2 pi R^2 as x = k R grows. One pi R^2 is
reflected flux spread over all angles, the other is the forward shadow wave.
The leading correction is sigma/(2 pi R^2) = 1 + c x^(-2/3).
Symbols: l partial wave, S_l its scattering factor, f scattering amplitude,
theta centre-of-mass angle, mu = cos(theta). Amplitudes are in units of R and
cross sections in units of pi R^2 unless a unit is named.
Example: 1 keV boron on silicon, R = head-on turning point in the
Ziegler-Biersack-Littmark (ZBL) universal potential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import airy, hankel1, j0, j1, jn_zeros, jv, k0, yv

pi = np.pi


def partial_waves(x):
    """Return l and S_l - 1 for a wave that vanishes on the sphere."""
    l = np.arange(int(x + 12 * x ** (1 / 3) + 10) + 1)
    bj, by = jv(l + 0.5, x), yv(l + 0.5, x)
    return l, -2 * bj / (bj + 1j * by)


def legendre_table(lmax, mu):
    """P_l(mu) for l = 0..lmax by upward recurrence."""
    p = np.ones((lmax + 1, len(mu)))
    p[1] = mu
    for l in range(1, lmax):
        p[l + 1] = ((2 * l + 1) * mu * p[l] - l * p[l - 1]) / (l + 1)
    return p


def amplitude(x, coeff, mu):
    """f/R for coefficients standing in the place of S_l - 1."""
    l = np.arange(len(coeff))
    return ((2 * l + 1) * coeff) @ legendre_table(l[-1], mu) / (2j * x)


def total_from_sum(x):
    """Total cross section / (pi R^2) from the sum over phase shifts."""
    l, sm1 = partial_waves(x)
    return 4 / x**2 * np.sum((2 * l + 1) * np.abs(sm1 / 2) ** 2)


def full_wave(x, rho, z):
    """Incident plus scattered wave at cylindrical position, lengths in R."""
    r = np.hypot(rho, z)
    l, sm1 = partial_waves(x)
    h = np.sqrt(pi / (2 * x * r)) * hankel1(l[:, None] + 0.5, x * r)
    c = (1j ** (l % 4)) * (2 * l + 1) * sm1 / 2
    p = legendre_table(l[-1], z / r)
    return np.exp(1j * x * z) + np.sum(c[:, None] * h * p, axis=0)


# ---- the wave vanishes on the sphere, and a shadow exists behind it
angles = np.linspace(0, pi, 61)
surface = np.max(np.abs(full_wave(20.0, np.sin(angles), np.cos(angles))))
assert surface < 1e-8
x_field = 100.0
rho = np.linspace(0, 0.8, 161)


def disc_density(z):
    dens = np.abs(full_wave(x_field, rho, np.full_like(rho, z))) ** 2
    return np.trapezoid(dens * rho, rho) / np.trapezoid(rho, rho) \
        if hasattr(np, "trapezoid") else \
        np.trapz(dens * rho, rho) / np.trapz(rho, rho)


near_density = disc_density(1.5)
far_density = disc_density(10 * x_field)
assert near_density < 0.1
assert abs(far_density - 1) < 0.1

# ---- edge correction from Airy integrals against the explicit sums


def edge_integrand(s, kind):
    ai, _, bi, _ = airy(s)
    return ai * (ai if kind == "A" else bi) / (ai**2 + bi**2)


edge_A = quad(edge_integrand, 0, 12, args=("A",))[0]
edge_B = quad(edge_integrand, 0, 12, args=("B",))[0]
edge_C = edge_A / 2 + np.sqrt(3) / 2 * edge_B
c_edge = 2 ** (5 / 3) * edge_C
scan = {x: total_from_sum(x) for x in (1.0, 10.0, 100.0, 1000.0, 10000.0)}
c_found = {x: (s / 2 - 1) * x ** (2 / 3) for x, s in scan.items()}
assert abs(c_found[10000.0] - c_edge) < 0.01
assert abs(c_found[10000.0] - c_edge) < abs(c_found[100.0] - c_edge)

# ---- example: boron on silicon (lengths nm, energies eV)
Z1, Z2, m1, m2 = 5, 14, 11.009, 28.085
E_lab, T_room = 1000.0, 300.0
lattice_nm, E_disp = 0.543, 15.0          # rough typical silicon inputs
e2 = const.e / (4 * pi * const.epsilon_0) * 1e9
a0 = const.physical_constants["Bohr radius"][0] * 1e9
E_cm = E_lab * m2 / (m1 + m2)
mass_red = m1 * m2 / (m1 + m2) * const.atomic_mass
k_nm = np.sqrt(2 * mass_red * E_cm * const.e) / const.hbar * 1e-9
gamma = 4 * m1 * m2 / (m1 + m2) ** 2
speed = np.sqrt(2 * E_lab * const.e / (m1 * const.atomic_mass))
a_scr = 0.8854 * a0 / (Z1**0.23 + Z2**0.23)
zbl_c = np.array([0.1818, 0.5099, 0.2802, 0.02817])
zbl_d = np.array([3.2, 0.9423, 0.4028, 0.2016])


def zbl(r):
    r = np.asarray(r, float)
    screen = np.exp(-np.multiply.outer(r, zbl_d) / a_scr) @ zbl_c
    return Z1 * Z2 * e2 / r * screen


R = brentq(lambda r: float(zbl(r)) - E_cm, 1e-3, 0.3)
x = k_nm * R
area = pi * R**2

# ---- angular integrals of the full amplitude and of its parts
l, sm1 = partial_waves(x)
node, weight = np.polynomial.legendre.leggauss(len(l) + 5)
inside = l + 0.5 < x
f_full = amplitude(x, sm1, node)
f_shadow = amplitude(x, np.where(inside, -1.0, 0.0), node)
f_reflect = amplitude(x, np.where(inside, sm1 + 1, 0.0), node)
f_outer = amplitude(x, np.where(inside, 0.0, sm1), node)
sig_total = 2 * np.sum(weight * np.abs(f_full) ** 2)
sig_shadow = 2 * np.sum(weight * np.abs(f_shadow) ** 2)
sig_reflect = 2 * np.sum(weight * np.abs(f_reflect) ** 2)
sig_cross = 4 * np.sum(weight * (np.conj(f_shadow) * f_reflect).real)
sig_outer = 2 * np.sum(weight * np.abs(f_outer) ** 2)
sig_transport = 2 * np.sum(weight * (1 - node) * np.abs(f_full) ** 2)
f_forward = amplitude(x, sm1, np.array([1.0]))[0]
sig_optical = 4 * f_forward.imag / x
assert abs(sig_total - sig_optical) < 1e-8
assert abs(sig_total - total_from_sum(x)) < 1e-8
assert abs(sig_total / 2 - 1 - c_edge * x ** (-2 / 3)) < 0.002
assert abs(sig_shadow - 1) < 0.005 and abs(sig_reflect - 1) < 0.005
assert abs(sig_transport - 1) < 0.005


def flux_between(mu_low, mu_high):
    mu = 0.5 * (mu_high - mu_low) * node + 0.5 * (mu_high + mu_low)
    f = amplitude(x, sm1, mu)
    return (mu_high - mu_low) * np.sum(weight * np.abs(f) ** 2)


# forward pattern: diffraction by a disc; O(x^(-2/3)) edge error allowed
first_zero = jn_zeros(1, 1)[0]
ring = first_zero / x
u = np.linspace(0.05, first_zero, 40)
disc = 1j * x * j1(u) / u
pattern_error = np.max(np.abs(amplitude(x, sm1, np.cos(u / x)) - disc)) / (x / 2)
assert pattern_error < 0.05
ring_full = flux_between(np.cos(ring), 1.0)
ring_disc = 1 - j0(first_zero) ** 2
assert abs(ring_full - ring_disc) < 0.05
# wide angles: mirror reflection, with the classical flux
wide = np.radians(np.linspace(60, 180, 41))
mirror = -0.5 * np.exp(-2j * x * np.sin(wide / 2))
mirror_error = np.max(np.abs(amplitude(x, sm1, np.cos(wide)) - mirror)) / 0.5
assert mirror_error < 0.02
theta0 = np.radians(30)
wide_flux = flux_between(-1.0, np.cos(theta0))
wide_classical = np.cos(theta0 / 2) ** 2
assert abs(wide_flux - wide_classical) < 0.01

# ---- neglected: softness of the potential, classical side
gx, gw = np.polynomial.legendre.leggauss(60)
gx, gw = (gx + 1) / 2, gw / 2


def deflection(b, potential):
    def radial(q):
        return 1 - potential(1 / q) / E_cm - (b * q) ** 2
    q0 = brentq(lambda q: float(radial(q)), 1e-6, 1 / b)
    q = q0 * (1 - gx**2)
    return pi - 2 * b * np.sum(gw * 2 * q0 * gx / np.sqrt(radial(q)))


b_test, coulomb = 0.05, Z1 * Z2 * e2
rutherford = 2 * np.arctan(coulomb / (2 * E_cm * b_test))
assert abs(deflection(b_test, lambda r: coulomb / r) - rutherford) < 1e-5
b_max = 0.4
b_nodes = b_max * gx
sin2 = np.array([np.sin(deflection(b, zbl) / 2) ** 2 for b in b_nodes])
stop_zbl = gamma * E_lab * np.sum(b_max * gw * 2 * pi * b_nodes * sin2)
stop_hard = gamma * E_lab / 2 * sig_transport * area
v_bohr = const.alpha * const.c
stop_el = (8 * pi * e2 * a0 * Z1 ** (7 / 6) * Z2
           / (Z1 ** (2 / 3) + Z2 ** (2 / 3)) ** 1.5 * speed / v_bohr)

# ---- neglected: softness, quantum side (eikonal phase of the ZBL tail)
hbar_v = const.hbar * speed / const.e * 1e9


def eikonal_phase(b):
    return 2 * coulomb / hbar_v * sum(
        c * k0(d * b / a_scr) for c, d in zip(zbl_c, zbl_d))


line = 2 * quad(lambda z: float(zbl(np.hypot(0.1, z))), 0, 3, limit=200)[0]
assert abs(line / hbar_v / eikonal_phase(0.1) - 1) < 1e-5


def soft_total(n):
    b = (np.arange(n) + 0.5) * 2.0 / n
    return 4 * pi * np.sum(b * (1 - np.cos(eikonal_phase(b)))) * 2.0 / n


sig_soft = soft_total(400000)
assert abs(soft_total(200000) / sig_soft - 1) < 1e-3

recoil_ring = gamma * E_lab * np.sin(ring / 2) ** 2
kT = const.k * T_room / const.e
shadow_length = k_nm * R**2
bond = np.sqrt(3) / 4 * lattice_nm

print(f"field test kR = {x_field:.0f}; largest |psi| on sphere (kR=20) {surface:.1e}")
print(f"mean density behind sphere, rho<0.8R, z=1.5R: {near_density:.4f}")
print(f"mean density far behind, z=10 kR^2: {far_density:.4f}")
print(f"edge integrals A, B, C: {edge_A:.5f} {edge_B:.5f} {edge_C:.5f}")
print(f"edge coefficient c: {c_edge:.5f}")
for xs, s in scan.items():
    print(f"kR={xs:.0f}: sigma/(pi R^2)={s:.5f}, fitted c={c_found[xs]:.5f}")
print(f"boron energy: {E_lab:.0f} eV; masses {m1} and {m2} u")
print(f"centre-of-mass energy: {E_cm:.1f} eV")
print(f"ion speed: {speed:.4e} m/s")
print(f"ZBL screening length: {a_scr:.5f} nm")
print(f"hard-sphere radius R: {R:.5f} nm")
print(f"wave number k: {k_nm:.1f} 1/nm")
print(f"wavelength: {2 * pi / k_nm:.4e} nm")
print(f"kR: {x:.2f}; partial waves inside: {inside.sum()}")
print(f"pi R^2: {area:.5e} nm2")
print(f"total cross section: {sig_total * area:.5e} nm2")
print(f"total cross section: {sig_total * area * 1e-14:.5e} cm2")
print(f"total / (pi R^2): {sig_total:.5f}")
print(f"  shadow part / (pi R^2): {sig_shadow:.5f}")
print(f"  reflected part / (pi R^2): {sig_reflect:.5f}")
print(f"  interference / (pi R^2): {sig_cross:.5f}")
print(f"  outer waves / (pi R^2): {sig_outer:.5f}")
print(f"edge formula total / (pi R^2): {2 + 2 * c_edge * x ** (-2 / 3):.5f}")
print(f"transport cross section / (pi R^2): {sig_transport:.5f}")
print(f"first dark ring of the ideal disc pattern: {first_zero:.4f}/kR = {np.degrees(ring):.4f} deg")
print(f"flux in ring / (pi R^2): full {ring_full:.4f}, disc {ring_disc:.4f}")
print(f"forward pattern error / peak: {pattern_error:.4f}")
print(f"flux beyond 30 deg: full {wide_flux:.5f}, classical {wide_classical:.5f}")
print(f"mirror amplitude error, 60-180 deg: {mirror_error:.4f}")
print(f"largest recoil energy: {gamma * E_lab:.1f} eV")
print(f"recoil energy at dark ring: {recoil_ring * 1e3:.3f} meV")
print(f"thermal energy kT at {T_room:.0f} K: {kT * 1e3:.2f} meV")
print(f"displacement threshold (rough input): {E_disp:.0f} eV")
print(f"nuclear stopping, hard sphere: {stop_hard:.4f} eV nm2")
print(f"nuclear stopping, ZBL classical: {stop_zbl:.4f} eV nm2")
print(f"electronic stopping, Lindhard-Scharff: {stop_el:.4f} eV nm2")
print(f"quantum total, ZBL eikonal: {sig_soft:.4f} nm2")
print(f"  ratio to hard-sphere total: {sig_soft / (sig_total * area):.1f}")
print(f"  radius sqrt(sigma/2pi): {np.sqrt(sig_soft / (2 * pi)):.4f} nm")
print(f"shadow length k R^2: {shadow_length:.2f} nm")
print(f"silicon bond (rough lattice input {lattice_nm} nm): {bond:.4f} nm")
print("success")
```

Output:

```
field test kR = 100; largest |psi| on sphere (kR=20) 2.9e-14
mean density behind sphere, rho<0.8R, z=1.5R: 0.0023
mean density far behind, z=10 kR^2: 0.9902
edge integrals A, B, C: 0.09236 0.30900 0.31378
edge coefficient c: 0.99619
kR=1: sigma/(pi R^2)=3.38244, fitted c=0.69122
kR=10: sigma/(pi R^2)=2.39723, fitted c=0.92189
kR=100: sigma/(pi R^2)=2.09095, fitted c=0.97972
kR=1000: sigma/(pi R^2)=2.01985, fitted c=0.99262
kR=10000: sigma/(pi R^2)=2.00429, fitted c=0.99542
boron energy: 1000 eV; masses 11.009 and 28.085 u
centre-of-mass energy: 718.4 eV
ion speed: 1.3240e+05 m/s
ZBL screening length: 0.01427 nm
hard-sphere radius R: 0.02970 nm
wave number k: 16487.6 1/nm
wavelength: 3.8109e-04 nm
kR: 489.70; partial waves inside: 490
pi R^2: 2.77133e-03 nm2
total cross section: 5.63103e-03 nm2
total cross section: 5.63103e-17 cm2
total / (pi R^2): 2.03188
  shadow part / (pi R^2): 1.00124
  reflected part / (pi R^2): 1.00124
  interference / (pi R^2): 0.02115
  outer waves / (pi R^2): 0.00825
edge formula total / (pi R^2): 2.03207
transport cross section / (pi R^2): 1.00084
first dark ring of the ideal disc pattern: 3.8317/kR = 0.4483 deg
flux in ring / (pi R^2): full 0.8520, disc 0.8378
forward pattern error / peak: 0.0321
flux beyond 30 deg: full 0.93399, classical 0.93301
mirror amplitude error, 60-180 deg: 0.0081
largest recoil energy: 809.2 eV
recoil energy at dark ring: 12.386 meV
thermal energy kT at 300 K: 25.85 meV
displacement threshold (rough input): 15 eV
nuclear stopping, hard sphere: 1.1222 eV nm2
nuclear stopping, ZBL classical: 1.6203 eV nm2
electronic stopping, Lindhard-Scharff: 0.4111 eV nm2
quantum total, ZBL eikonal: 0.5635 nm2
  ratio to hard-sphere total: 100.1
  radius sqrt(sigma/2pi): 0.2995 nm
shadow length k R^2: 14.54 nm
silicon bond (rough lattice input 0.543 nm): 0.2351 nm
success
```
